# Why scalar relativity weakens the binding of CF4 and SiF4: verification in Python

```python
"""
Result under test: scalar relativity lowers the atomization energies D of CF4
and SiF4, chiefly because bonding removes valence s population.

delta X : scalar-relativistic minus nonrelativistic value of X
W       : spin-free X2C one-electron Hamiltonian minus nonrelativistic one
kappa   : delta E(one valence s electron promoted to p) - delta E(ground atom)
pi      : delta E change when one valence p electron is added
loss    : 2 minus valence s population of an atom in the molecule
q       : atomic charge in the molecule
Estimate: delta D = -sum over atoms of (kappa*loss - pi*q)
All molecular energies are Hartree-Fock at fixed nuclei.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre
from pyscf import gto, scf, lo

KCAL = constants.value("Hartree energy") * constants.N_A / 4184.0
C_LIGHT = 1.0 / constants.fine_structure
AUXILIARY = "cc-pvtz-jkfit"


def primitive_basis(symbol):
    """Uncontracted cc-pVTZ s, p, d functions; a tight d for Al and Si."""
    found = set()
    for shell in gto.basis.load("cc-pvtz", symbol):
        for row in shell[1:]:
            if isinstance(row, (list, tuple)) and shell[0] <= 2:
                found.add((shell[0], float(row[0])))
    if symbol in ("Al", "Si"):
        found.add((2, 3.0 * max(e for l, e in found if l == 2)))
    return [[l, [e, 1.0]] for l, e in sorted(found)]


BASIS = {symbol: primitive_basis(symbol) for symbol in ("C", "F", "Al", "Si")}


def solve_both(mol, mf):
    """Self-consistent energies with both one-electron Hamiltonians."""
    h_nr = scf.hf.get_hcore(mol)
    h_sr = scf.RHF(mol).sfx2c1e().get_hcore()
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.get_hcore = lambda *args, **kwargs: h_nr
    energy_nr = mf.kernel()
    assert mf.converged
    orbitals = np.array(mf.mo_coeff)
    occupations = np.array(mf.mo_occ)
    density = np.array(mf.make_rdm1())
    mf.get_hcore = lambda *args, **kwargs: h_sr
    energy_sr = mf.kernel(dm0=density)
    assert mf.converged
    total_density = density.sum(axis=0) if density.ndim == 3 else density
    w = h_sr - h_nr
    shares = np.einsum("ij,ji->i", total_density, w)
    is_s = np.array([lab[2][-1] == "s" for lab in mol.ao_labels(fmt=None)])
    return dict(nr=energy_nr, sr=energy_sr, delta=energy_sr - energy_nr,
                first=shares.sum(), first_s=shares[is_s].sum(), w=w,
                h_nr=h_nr, h_sr=h_sr, c=orbitals, occ=occupations, mol=mol)


def solve_atom(symbol, alpha, beta, charge=0):
    """UHF atom; alpha and beta count electrons in s, px, py, pz channels."""
    mol = gto.M(atom=symbol + " 0 0 0", basis=BASIS, charge=charge,
                spin=sum(alpha) - sum(beta), verbose=0)
    channels = {}
    for i, label in enumerate(mol.ao_labels(fmt=None)):
        key = label[3] if label[3] in ("x", "y", "z", "xy", "yz", "xz") else "s"
        channels.setdefault(key, []).append(i)
    occupation = np.zeros((2, mol.nao))
    for spin, counts in enumerate((alpha, beta)):
        for key, count in zip(("s", "x", "y", "z"), counts):
            occupation[spin, channels[key][:count]] = 1.0

    def channel_eig(fock, overlap, *args, **kwargs):
        levels = np.zeros((2, mol.nao))
        vectors = np.zeros((2, mol.nao, mol.nao))
        for spin in range(2):
            for members in channels.values():
                block = np.ix_(members, members)
                e, v = eigh(fock[spin][block], overlap[block])
                levels[spin, members] = e
                vectors[spin][block] = v
        return levels, vectors

    mf = scf.UHF(mol).density_fit(auxbasis=AUXILIARY)
    mf.eig = channel_eig
    mf.get_occ = lambda *args, **kwargs: occupation
    result = solve_both(mol, mf)
    result["channels"] = channels
    return result


def solve_tetrafluoride(center, bond_length):
    """Closed-shell molecule and its intrinsic-atomic-orbital populations."""
    a = bond_length / np.sqrt(3.0)
    corners = [(a, a, a), (a, -a, -a), (-a, a, -a), (-a, -a, a)]
    mol = gto.M(atom=[(center, (0.0, 0.0, 0.0))] + [("F", p) for p in corners],
                basis=BASIS, unit="Angstrom", verbose=0)
    result = solve_both(mol, scf.RHF(mol).density_fit(auxbasis=AUXILIARY))
    overlap = mol.intor_symmetric("int1e_ovlp")
    occupied = result["c"][:, result["occ"] > 0]
    local = lo.vec_lowdin(lo.iao.iao(mol, occupied), overlap)
    populations = 2.0 * ((local.T @ overlap @ occupied) ** 2).sum(axis=1)
    labels = lo.iao.reference_mol(mol).ao_labels(fmt=None)
    all_e, s_e = np.zeros(5), np.zeros(5)
    for label, population in zip(labels, populations):
        all_e[label[0]] += population
        if label[2][-1] == "s":
            s_e[label[0]] += population
    core_s = np.array([4.0 if center == "Si" else 2.0] + [2.0] * 4)
    result["loss"] = 2.0 - (s_e - core_s)
    result["q"] = mol.atom_charges() - all_e
    return result


def hydrogenic_means(n, l):
    """Mass-velocity and Darwin means for Z = 1, in units of 1/c^2."""
    def radial(r):
        x = 2.0 * r / n
        return np.exp(-x / 2) * x**l * eval_genlaguerre(n - l - 1, 2*l + 1, x)
    norm = quad(lambda r: (r * radial(r))**2, 0, 100, limit=300)[0]
    energy = -0.5 / n**2
    square = quad(lambda r: ((energy * r + 1.0) * radial(r))**2,
                  0, 100, limit=300)[0] / norm
    return -0.5 * square, radial(0.0)**2 / norm / 8.0


def hydrogenic_formula(n, l):
    factor = 4*n - 3 if l == 0 else 8*n/3 - 3
    return -factor / (8.0 * n**4)


print("Inverse fine-structure constant c: %.4f a.u." % C_LIGHT)
hydrogenic_errors = []
for n, l, name in ((2, 0, "2s"), (2, 1, "2p"), (3, 0, "3s"), (3, 1, "3p")):
    mv, darwin = hydrogenic_means(n, l)
    hydrogenic_errors.append(abs(mv + darwin - hydrogenic_formula(n, l)))
    print("Hydrogenic %s: MV %.6f, Darwin %.6f, sum %.6f Z^4/c^2 hartree"
          % (name, mv, darwin, mv + darwin))

configurations = {
    "C": [((2, 1, 1, 0), (2, 0, 0, 0), 0), ((2, 1, 1, 1), (1, 0, 0, 0), 0),
          ((2, 1, 0, 0), (2, 0, 0, 0), 1)],
    "Si": [((3, 2, 2, 1), (3, 1, 1, 1), 0), ((3, 2, 2, 2), (2, 1, 1, 1), 0),
           ((3, 2, 1, 1), (3, 1, 1, 1), 1)],
    "F": [((2, 1, 1, 1), (2, 1, 1, 0), 0), ((2, 1, 1, 1), (1, 1, 1, 1), 0),
          ((2, 1, 1, 1), (2, 1, 1, 1), -1)],
}
ground, kappa, pi_shift = {}, {}, {}
for symbol, cases in configurations.items():
    base, promoted, ion = [solve_atom(symbol, *case) for case in cases]
    ground[symbol] = base
    kappa[symbol] = (promoted["delta"] - base["delta"]) * KCAL
    pi_shift[symbol] = (base["delta"] - ion["delta"]) * KCAL
    if symbol == "F":
        pi_shift[symbol] *= -1.0
    print("%s atom: kappa %.3f, pi %.3f kcal/mol"
          % (symbol, kappa[symbol], pi_shift[symbol]))

# One electron in the field of a bare silicon nucleus: X2C against the formula.
silicon = ground["Si"]
overlap_si = silicon["mol"].intor_symmetric("int1e_ovlp")
labels_si = silicon["mol"].ao_labels(fmt=None)
bare_ratios = []
for l, kind, level in ((0, "s", 1), (1, "p", 0)):
    members = [i for i, lab in enumerate(labels_si) if lab[2][-1] == kind
               and (l == 0 or lab[3] == "z")]
    block = np.ix_(members, members)
    shift = (eigh(silicon["h_sr"][block], overlap_si[block])[0][level]
             - eigh(silicon["h_nr"][block], overlap_si[block])[0][level])
    formula = hydrogenic_formula(2, l) * 14**4 / C_LIGHT**2
    bare_ratios.append(shift / formula)
    print("Bare Si nucleus 2%s shift: X2C %.5f, formula %.5f hartree"
          % (kind, shift, formula))

al_ground = solve_atom("Al", (3, 2, 1, 1), (3, 1, 1, 1))
al_promoted = solve_atom("Al", (3, 2, 2, 1), (2, 1, 1, 1))
for name, state in (("3s2 3p", al_ground), ("3s 3p2", al_promoted)):
    print("Al %s: E nonrel %.6f, E scalar %.6f, delta E %.6f hartree"
          % (name, state["nr"], state["sr"], state["delta"]))
al_nr = (al_promoted["nr"] - al_ground["nr"]) * KCAL
al_sr = (al_promoted["sr"] - al_ground["sr"]) * KCAL
print("Al promotion energy: nonrel %.3f, scalar %.3f kcal/mol" % (al_nr, al_sr))
print("Al kappa: %.3f kcal/mol" % (al_sr - al_nr))
al_w = {}
for name, key, position in (("3s", "s", 2), ("3p", "x", 1)):
    vector = al_ground["c"][0][:, al_ground["channels"][key][position]]
    al_w[name] = vector @ al_ground["w"] @ vector * KCAL
    print("Al mean of W in %s (spin up): %.3f kcal/mol" % (name, al_w[name]))

molecules = {}
for center, bond_length in (("C", 1.32), ("Si", 1.56)):
    name = center + "F4"
    m = solve_tetrafluoride(center, bond_length)
    atoms = [ground[center]] + [ground["F"]] * 4
    symbols = [center] + ["F"] * 4
    d_nr = (sum(a["nr"] for a in atoms) - m["nr"]) * KCAL
    d_sr = (sum(a["sr"] for a in atoms) - m["sr"]) * KCAL
    first = (sum(a["first"] for a in atoms) - m["first"]) * KCAL
    first_s = (sum(a["first_s"] for a in atoms) - m["first_s"]) * KCAL
    s_center = -kappa[center] * m["loss"][0]
    s_fluorine = -kappa["F"] * m["loss"][1:].sum()
    charge_term = sum(pi_shift[s] * q for s, q in zip(symbols, m["q"]))
    estimate = s_center + s_fluorine + charge_term
    molecules[name] = dict(change=d_sr - d_nr, first=first, first_s=first_s,
                           s_term=s_center + s_fluorine, charge=charge_term,
                           estimate=estimate, loss=m["loss"], q=m["q"])
    print("%s bond length: %.2f angstrom" % (name, bond_length))
    print("%s D: nonrel %.3f, scalar %.3f kcal/mol" % (name, d_nr, d_sr))
    print("%s delta D: %.3f kcal/mol = %.3f kJ/mol"
          % (name, d_sr - d_nr, (d_sr - d_nr) * 4.184))
    print("%s first-order delta D: %.3f kcal/mol" % (name, first))
    print("%s first-order parts: s functions %.3f, others %.3f kcal/mol"
          % (name, first_s, first - first_s))
    print("%s s loss: %s %.3f, each F %.3f electrons"
          % (name, center, m["loss"][0], m["loss"][1]))
    print("%s charge: %s %.3f, each F %.3f e"
          % (name, center, m["q"][0], m["q"][1]))
    print("%s s-loss terms: %s %.3f, four F %.3f kcal/mol"
          % (name, center, s_center, s_fluorine))
    print("%s charge term %.3f, full estimate %.3f kcal/mol"
          % (name, charge_term, estimate))

# Quadrature must reproduce the analytic hydrogenic shifts.
assert max(hydrogenic_errors) < 1e-7
# Finite basis and higher powers of Z/c limit this agreement.
assert all(abs(ratio - 1.0) < 0.10 for ratio in bare_ratios)
assert al_sr > al_nr and al_w["3s"] < al_w["3p"] < 0.0
assert all(value > 0.0 for value in kappa.values())
for m in molecules.values():
    assert m["change"] < 0.0
    assert abs(m["q"].sum()) < 1e-5
    assert m["loss"][0] > 0.3
    # Orbital relaxation is second order in W.
    assert abs(m["first"] - m["change"]) < 0.20 * abs(m["change"])
    # The s functions must carry most of the first-order reduction.
    assert m["first_s"] < 0.5 * m["first"] < 0.0
    # Population loss must outweigh charge transfer.
    assert m["s_term"] < 0.0 and abs(m["s_term"]) > abs(m["charge"])
    # Linear free-atom estimate: sign and magnitude within a factor of three.
    assert 1.0 / 3.0 < m["estimate"] / m["change"] < 3.0
assert molecules["SiF4"]["change"] < molecules["CF4"]["change"]
print("checks complete")
```

Output:

```
Inverse fine-structure constant c: 137.0360 a.u.
Hydrogenic 2s: MV -0.101563, Darwin 0.062500, sum -0.039063 Z^4/c^2 hartree
Hydrogenic 2p: MV -0.018229, Darwin 0.000000, sum -0.018229 Z^4/c^2 hartree
Hydrogenic 3s: MV -0.032407, Darwin 0.018519, sum -0.013889 Z^4/c^2 hartree
Hydrogenic 3p: MV -0.007716, Darwin 0.000000, sum -0.007716 Z^4/c^2 hartree
C atom: kappa 0.289, pi 0.102 kcal/mol
Si atom: kappa 1.165, pi 0.258 kcal/mol
F atom: kappa 2.009, pi 0.313 kcal/mol
Bare Si nucleus 2s shift: X2C -0.08034, formula -0.07991 hartree
Bare Si nucleus 2p shift: X2C -0.03730, formula -0.03729 hartree
Al 3s2 3p: E nonrel -241.879054, E scalar -242.315731, delta E -0.436677 hartree
Al 3s 3p2: E nonrel -241.790687, E scalar -242.226295, delta E -0.435608 hartree
Al promotion energy: nonrel 55.451, scalar 56.122 kcal/mol
Al kappa: 0.671 kcal/mol
Al mean of W in 3s (spin up): -0.847 kcal/mol
Al mean of W in 3p (spin up): -0.178 kcal/mol
CF4 bond length: 1.32 angstrom
CF4 D: nonrel 310.190, scalar 309.094 kcal/mol
CF4 delta D: -1.097 kcal/mol = -4.589 kJ/mol
CF4 first-order delta D: -1.059 kcal/mol
CF4 first-order parts: s functions -1.261, others 0.202 kcal/mol
CF4 s loss: C 1.236, each F 0.182 electrons
CF4 charge: C 1.224, each F -0.306 e
CF4 s-loss terms: C -0.358, four F -1.466 kcal/mol
CF4 charge term -0.259, full estimate -2.083 kcal/mol
SiF4 bond length: 1.56 angstrom
SiF4 D: nonrel 418.260, scalar 416.024 kcal/mol
SiF4 delta D: -2.236 kcal/mol = -9.357 kJ/mol
SiF4 first-order delta D: -2.101 kcal/mol
SiF4 first-order parts: s functions -2.580, others 0.479 kcal/mol
SiF4 s loss: Si 1.457, each F 0.173 electrons
SiF4 charge: Si 2.241, each F -0.560 e
SiF4 s-loss terms: Si -1.696, four F -1.388 kcal/mol
SiF4 charge term -0.124, full estimate -3.208 kcal/mol
checks complete
```
